Volume relaxation of a copper layer that retains tungsten

Problem

A dynamic-composition calculation of ion trajectories divides the target into slabs parallel to the surface and records, for each slab, the number of atoms of each species per unit area. Ions that come to rest add to these counts, and sputtered atoms are subtracted from them. The slab thicknesses are then recomputed from the counts. This step is the volume relaxation.

Consider a model of a copper metal film implanted with tungsten. Before the implantation the layer of interest is pure Cu and extends from the surface to a depth h₀ = 40 nm. Its lower boundary is a plane fixed in the substrate, and no atom crosses that plane. After the implantation the layer holds a retained dose D = 5 × 10¹⁶ cm⁻² of W, where "retained" counts the W atoms present in the layer at the end. Each species j has a fixed atomic volume 1/N_j, with the assumed densities N_Cu = 8.5 × 10²² cm⁻³ and N_W = 6.3 × 10²² cm⁻³. All numerical results below are those of this model.

(a) Derive the thickness and the total atomic density of a relaxed layer from its areal atom counts, and find the swelling caused by a retained dose.

(b) Suppose that no Cu leaves the layer. Find the swelling, the final thickness, the mean atomic fraction of W and the mean total density.

(c) Divide the original layer of part (b) into four slabs of equal thickness, numbered from the surface. Each slab keeps its Cu and retains a fraction f_k of the dose, spread uniformly within it. The assumed fractions are f₁ = 0.2, f₂ = 0.4, f₃ = 0.3 and f₄ = 0.1. Find the relaxed depth profile and the mean depth of the W.

(d) In a second implantation the same dose is retained, but sputtering removes an assumed η = 2 Cu atoms per retained W atom. Find the displacement of the surface, and the value of η at which the surface stays in place.

Solution

(a) Thickness and density

We use three premises. The volume 1/N_j of an atom is independent of composition and stress. The atomic volumes add up to the volume of the layer, with no voids. The layer is laterally uniform and its area S is fixed by the substrate, so that a change of volume appears as a change of thickness. Depth is measured into the solid, and a thickness change Δh is positive when the surface moves outward.

Let A_j be the number of atoms of species j per unit area. The layer contains A_j S such atoms, which occupy the volume A_j S/N_j. Setting the sum over species equal to the layer volume Sh and dividing by S gives

h = Σ_j A_j/N_j.   (1)

Each term has the unit cm⁻²/cm⁻³ = cm and is the thickness that species j would have as a pure film.

Define the total count A = Σ_j A_j, the atomic fractions c_j = A_j/A and the total density N = A/h. Substituting A_j = c_j A in (1) gives h = A Σ_j c_j/N_j, and hence

N = 1/(Σ_j c_j/N_j).   (2)

The volume per atom, 1/N, is thus the average of the atomic volumes weighted by the atomic fractions. If the composition varies with depth, c_j and N in (2) are the mean values defined by the counts of the whole layer.

Equation (1) is linear in the counts, so changes ΔA_j alter the thickness by

Δh = Σ_j ΔA_j/N_j.   (3)

If the layer retains a dose D of species i while all other counts stay the same, one term remains, and the swelling is

s = D/N_i.   (4)

It is independent of the initial thickness, of the host density and of the distribution of the dose in depth. By the same linearity, relaxing after each of many dose increments gives the same thickness as relaxing once with the same final counts.

(b) The layer without loss of copper

The Cu count is

A_Cu = N_Cu h₀ = (8.5 × 10²² cm⁻³)(4.00 × 10⁻⁶ cm) = 3.40 × 10¹⁷ cm⁻².

From (4),

s = D/N_W = (5 × 10¹⁶ cm⁻²)/(6.3 × 10²² cm⁻³) = 7.94 × 10⁻⁷ cm = 7.94 nm.

The final thickness is h = h₀ + s = 47.94 nm, an increase of 19.8 %. The total count is A = A_Cu + D = 3.90 × 10¹⁷ cm⁻², so that c_W = D/A = 0.128 and c_Cu = 0.872. Equation (2) gives

1/N = 0.872/(8.5 × 10²² cm⁻³) + 0.128/(6.3 × 10²² cm⁻³) = 1.23 × 10⁻²³ cm³,

or N = 8.14 × 10²² cm⁻³. The layer has gained atoms, yet its density is lower than that of the pure host, because each added atom brings a volume larger than that of a host atom.

Averaging the densities instead of the volumes would give N′ = c_Cu N_Cu + c_W N_W. Subtracting (2) and using c_Cu + c_W = 1, we obtain

N′ − N = c_Cu c_W (N_Cu − N_W)²/(c_Cu N_W + c_W N_Cu),

which is positive for a mixture of two species with unequal atomic volumes. Here N′ exceeds N by 1.0 %. The corresponding swelling, A/N′ − h₀ = 7.46 nm, falls short of s by 6.0 %. The relative error is larger in the swelling because the whole error in thickness is carried into the smaller difference h − h₀.

(c) The relaxed profile

Each slab starts with thickness d = h₀/4 = 10 nm and holds N_Cu d = 8.50 × 10¹⁶ cm⁻² of Cu. Applied to slab k, equation (1) gives

h_k = d + f_k D/N_W = d + f_k s.   (5)

The W fraction in the slab is f_k D/(N_Cu d + f_k D), its W concentration is n_k = f_k D/h_k, and its total density follows from (2). The results are listed below, with depths measured from the relaxed surface.

Slab | h_k (nm) | Depth of lower face (nm) | c_W | n_k (cm⁻³) | N (cm⁻³)
1 | 11.59 | 11.59 | 0.105 | 8.63 × 10²¹ | 8.20 × 10²²
2 | 13.17 | 24.76 | 0.190 | 1.52 × 10²² | 7.97 × 10²²
3 | 12.38 | 37.14 | 0.150 | 1.21 × 10²² | 8.08 × 10²²
4 | 10.79 | 47.94 | 0.0556 | 4.63 × 10²¹ | 8.34 × 10²²

Since the f_k sum to 1, the lower face of slab 4 lies at h₀ + s, as found in part (b).

Without relaxation the W concentration would be m_k = f_k D/d. Dividing (5) by f_k D relates the two concentrations:

1/n_k = 1/m_k + 1/N_W.   (6)

The relaxed concentration is therefore smaller than both m_k and N_W, and it approaches N_W as the retained dose grows without bound. In slab 2, which holds the most W, relaxation lowers the concentration from 2.00 × 10²² cm⁻³ to 1.52 × 10²² cm⁻³.

To find the mean depth, let F_k = f₁ + … + f_k, with F₀ = 0 and F₄ = 1. Before relaxation the centre of slab k lies at x_k = (k − 1/2)d. Relaxation adds the swelling of all slabs above it and half of its own, so its centre lies below the new surface at

z_k = x_k + s(F_(k−1) + f_k/2) = x_k + s(F_(k−1) + F_k)/2.

We weight this by f_k = F_k − F_(k−1) and sum over the slabs. The terms in s become (s/2)(F_k² − F_(k−1)²), and their sum telescopes to s/2. With ⟨x⟩ = Σ_k f_k x_k and ⟨z⟩ = Σ_k f_k z_k,

⟨z⟩ = ⟨x⟩ + s/2,   (7)

whatever the fractions f_k. For the given profile ⟨x⟩ = 18.00 nm, and

⟨z⟩ = 18.00 nm + 3.97 nm = 21.97 nm.

The surface itself has moved outward by s, so the centroid of the W lies ⟨z⟩ − s = 14.03 nm below the plane of the original surface.

(d) The layer with loss of copper

Now ΔA_W = D and ΔA_Cu = −ηD. The loss ηD = 1.00 × 10¹⁷ cm⁻² is smaller than the initial Cu count, so the layer can supply it. Equation (3) gives

Δh = D/N_W − ηD/N_Cu = 7.94 nm − 11.76 nm = -3.83 nm.   (8)

The surface recedes, and the layer is 36.17 nm thick. It contains 2.40 × 10¹⁷ cm⁻² of Cu, so its mean W fraction is 0.172, and its mean density from (2) is 8.02 × 10²² cm⁻³.

Setting Δh = 0 in (8) gives the balance point

η₀ = N_Cu/N_W = 1.35,

at which the Cu removed frees the same volume as the retained W occupies. The surface moves outward for η < η₀ and recedes for η > η₀. In either case the layer is thicker by D/N_W = 7.94 nm than a layer that has lost the same amount of Cu and retained no W.